Dear colleague,

A pure water droplet in its vapour has two degrees of freedom, while the same liquid under a flat surface has one. Both numbers follow from the surface phase rule of Defay and Crisp, derived here from Gibbs's description of interfaces.

## Premises and conventions

- There are $C$ chemical species and $r$ linearly independent reactions among them. No other relation, such as electroneutrality, ties the species together.
- There are $\phi$ uniform fluid bulk phases. A *kind* of interface is named by the two bulk phases it separates; there are $s$ kinds.
- An interface of kind $j$ carries $\psi_j\ge 1$ surface phases, that is, uniform surface regions of different state. Their total number is $\psi=\sum_j\psi_j$.
- Every species is present in every bulk phase and can pass between all bulk and surface phases. External fields and line tensions are absent, and surface tensions are positive.
- Interfaces are planar or spherical. On a spherical one the dividing surface is Gibbs's surface of tension, chosen so that the excess energy has no separate curvature term.
- Where three bulk phases meet, the angles adjust freely, and geometry adds no condition on the intensive state beyond those listed below.
- The conditions listed below are independent at the state considered. "Equilibrium" means that they hold; stability is a separate question.

The number $F$ counts the intensive variables that can be changed independently while all phases remain. Radii belong to the state so described; amounts of phases and areas of planar interfaces do not.

## Step 1: the variables

Thermal equilibrium makes the temperature $T$ uniform. Free exchange makes the chemical potential $\mu_i$ of each species uniform. This leaves $C+1$ variables: $T,\mu_1,\dots,\mu_C$. I now show that they fix everything else.

For a bulk phase $\alpha$, $dU=T\,dS-p\,dV+\sum_i\mu_i\,dn_i$. Enlarging the phase at fixed intensive state gives $U=TS-pV+\sum_i\mu_i n_i$. Differentiating this and subtracting the first relation gives, per unit volume,

$$dp^\alpha=\frac{S^\alpha}{V^\alpha}\,dT+\sum_i\frac{n_i^\alpha}{V^\alpha}\,d\mu_i .$$

Each bulk pressure is therefore a function $p^\alpha(T,\mu_1,\dots,\mu_C)$, and its derivatives give the densities and hence the composition.

For a surface phase, the excess quantities obey $dU^\sigma=T\,dS^\sigma+\gamma\,dA+\sum_i\mu_i\,dn_i^\sigma$, where $\gamma$ is the surface tension. Enlarge the area of a planar interface, or the solid angle of a spherical one at fixed radius. All excess quantities grow in proportion, so $U^\sigma=TS^\sigma+\gamma A+\sum_i\mu_i n_i^\sigma$. Differentiating and subtracting as before,

$$d\gamma=-\frac{S^\sigma}{A}\,dT-\sum_i\frac{n_i^\sigma}{A}\,d\mu_i .$$

Along a family of equilibrium states, then, $\gamma$ changes only through $T$ and the $\mu_i$. A surface phase brings no new independent variable.

## Step 2: the reactions

Let $\nu_{ik}$ be the stoichiometric number of species $i$ in reaction $k$, positive for products. Chemical equilibrium requires

$$\sum_i\nu_{ik}\,\mu_i=0,\qquad k=1,\dots,r .$$

These are $r$ conditions.

## Step 3: surface phases sharing an interface

Let surface phases $a$ and $b$ meet along a line on one interface. Each pulls on the line with a force per length equal to its tension, directed along its own surface and away from the line. If $\theta$ is the angle between the two pulls, the squared resultant is

$$\gamma_a^2+\gamma_b^2+2\gamma_a\gamma_b\cos\theta=(\gamma_a-\gamma_b)^2+2\gamma_a\gamma_b(1+\cos\theta).$$

Neither term on the right can be negative. The resultant vanishes only if both do, so $\gamma_a=\gamma_b$ and $\theta=\pi$: the tensions are equal and the surface has no kink.

When the $\psi_j$ surface phases of kind $j$ are linked by such lines, they obey $\psi_j-1$ independent equalities. Summed over all kinds, this gives

$$\sum_{j=1}^{s}(\psi_j-1)=\psi-s .$$

Tensions of different kinds of interface need not be equal, which is why $s$ is subtracted.

## Step 4: the pressures

Consider a spherical interface of radius $R$ within a cone of solid angle $\omega$ about its centre. The enclosed volume is $\omega R^3/3$ and the area is $\omega R^2$. For a radial displacement $\delta R$ at constant entropy and amounts, the energy is stationary:

$$-(p^{\rm in}-p^{\rm out})\,\omega R^2\,\delta R+2\gamma\,\omega R\,\delta R=0
\quad\Longrightarrow\quad p^{\rm in}-p^{\rm out}=\frac{2\gamma}{R}.$$

*Planar interfaces.* Here $1/R=0$, so the pressures on the two sides are equal. If planar interfaces link all the bulk phases, there are $\phi-1$ independent equalities among the functions $p^\alpha(T,\mu_1,\dots,\mu_C)$.

*Curved interfaces with freely differing pressures.* Laplace's law brings one new unknown, $R$, and one equation that determines it. It places no condition on $T$ and the $\mu_i$. Surface phases sharing an interface have equal tensions and the same pressure difference, hence the same $R$.

## Step 5: the count

Subtract the independent conditions from the $C+1$ variables. For planar interfaces,

$$F=(C+1)-r-(\phi-1)-(\psi-s),$$

$$\boxed{F=C-r+2-\phi-(\psi-s)}$$

For curved interfaces across which the pressures differ freely, the term $\phi-1$ is missing:

$$\boxed{F=C-r+1-(\psi-s)}$$

The second result exceeds the first by $\phi-1$, the number of pressure equalities released.

## Illustration: a water droplet in a steam line

Take a steam line feeding a wafer-oxidation furnace, holding pure water vapour and one suspended droplet. Here $C=1$, $r=0$, $\phi=2$ and $s=\psi=1$. A planar surface would give $F=1-0+2-2-0=1$. The droplet has $F=1-0+1-0=2$.

To put numbers to this, I use a model liquid, incompressible with volume $v$ per molecule, and an ideal vapour. Let $p_s(T)$ be the pressure at which they coexist across a plane, and let $\Delta$ be the chemical potential measured from its value there. Integrating $d\mu=v\,dp$ for the liquid and $d\mu=(k_BT/p)\,dp$ for the vapour, at fixed $T$ from $p_s$, gives

$$p_l=p_s+\frac{\Delta}{v},\qquad p_v=p_s\,e^{\Delta/k_BT}.$$

At fixed $T$ the pressure difference has the slope

$$\frac{\partial(p_l-p_v)}{\partial\Delta}=\frac1v-\frac{p_v}{k_BT},$$

which is positive for $p_v<k_BT/v$. In that range a planar surface, $p_l=p_v$, requires $\Delta=0$ and thus $p_v=p_s(T)$: choosing $T$ leaves no freedom.

For the droplet, $T$ and $p_v$ can both be chosen, since $\partial p_v/\partial\Delta=p_v/k_BT$ is not zero. With $\Delta=k_BT\ln(p_v/p_s)$, Laplace's law then fixes the radius:

$$R=\frac{2\gamma}{p_s-p_v+\dfrac{k_BT}{v}\ln\dfrac{p_v}{p_s}} .$$

The assumed model parameters are $v=$ 0.03 nm³ and $\gamma=$ 0.07 N/m, the same in all states below, with $p_s=$ 3500 Pa at 300 K and 3700 Pa at 301 K.

At 300 K and a chosen vapour pressure of 3850 Pa, $\Delta=$ 2.46 meV. The liquid pressure is $p_l=$ 13.2 MPa, and the radius is $R=$ 10.6 nm. The same steps for two temperatures and two vapour pressures give these radii:

| Temperature | $p_v=$ 3850 Pa | $p_v=$ 4200 Pa |
|---|---|---|
| 300 K | 10.6 nm | 5.56 nm |
| 301 K | 25.4 nm | 7.97 nm |

Along each row the temperature is fixed and the radius changes with the vapour pressure. Down each column the vapour pressure is fixed and the radius changes with the temperature. These are the model droplet's two degrees of freedom. Once both are chosen, the radius and the liquid pressure follow.